# Comment on choosing a hafnium pseudopotential by its lower total energy: verification in Python

```python
"""
Result under test: total energies from different hafnium pseudopotentials do
not rank their states. For potentials A and B with the same functional,
tr[D_B(h_B-h_A)] <= E_B-E_A <= tr[D_A(h_B-h_A)].
Also, h' = h - delta*S*c*c^T*S, with c an occupied orbital and delta > 0,
lowers the ground-state energy by 2*delta and leaves the state unchanged.

D: spin-summed density matrix; S: overlap matrix; h: one-electron matrix;
E: Kohn-Sham total energy. A is the def2 potential, B is LANL2DZ.
Internal energies are in hartree; printed energies are in eV.
"""
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, dft, scf, lib

lib.num_threads(1)
EV = physical_constants["Hartree energy in eV"][0]
ANGSTROM = physical_constants["Bohr radius"][0] * 1e10
BOND = 1.78
BENT_ANGLE = 108.0
OPEN_ANGLE = 125.0
PHASE_SCALE = 0.05
DELTA_EV = 5.0


def uncontracted(symbol):
    """Return every distinct primitive of the def2-SVP basis."""
    primitives = set()
    for shell in gto.basis.load("def2-svp", symbol):
        for row in shell[1:]:
            primitives.add((shell[0], float(row[0])))
    return [[l, [exponent, 1.0]]
            for l, exponent in sorted(primitives, key=lambda p: (p[0], -p[1]))]


COMMON_BASIS = {"Hf": uncontracted("Hf"), "O": "def2-svp"}


def molecule(angle, ecp):
    half = np.radians(angle) / 2
    x, y = BOND * np.sin(half), BOND * np.cos(half)
    atoms = [("Hf", (0, 0, 0)), ("O", (x, y, 0)), ("O", (-x, y, 0))]
    return gto.M(atom=atoms, unit="Angstrom", basis=COMMON_BASIS,
                 ecp={"Hf": ecp}, verbose=0)


def hafnium_ion(ecp):
    return gto.M(atom="Hf 0 0 0", charge=4, basis=COMMON_BASIS,
                 ecp={"Hf": ecp}, verbose=0)


def gap(mf):
    occupied = mf.mo_occ > 0
    return mf.mo_energy[~occupied].min() - mf.mo_energy[occupied].max()


def solve(mol, one_electron, start=None, share=None):
    """Minimize the energy; share reuses integrals at the same geometry."""
    mf = dft.RKS(mol)
    mf.xc = "lda,vwn"
    mf.chkfile = None
    mf.grids.atom_grid = {"Hf": (45, 194), "O": (40, 194)}
    if share is not None:
        mf._eri = share._eri
        mf.grids = share.grids
    mf.conv_tol = 1e-8
    mf.max_cycle = 60
    mf.level_shift = 0.1
    mf.get_hcore = lambda *args: one_electron
    mf.kernel(dm0=start)
    assert mf.converged, "self-consistency not reached"
    assert gap(mf) * EV > 0.2, "closed-shell state has no clear gap"
    return mf


def solve_both(mol_a, mol_b, start=None):
    """Solve potentials A and B at one geometry in the common basis."""
    assert mol_a.nelectron == mol_b.nelectron
    assert mol_a.atom_charge(0) == mol_b.atom_charge(0) == 12
    first = solve(mol_a, scf.hf.get_hcore(mol_a), start)
    second = solve(mol_b, scf.hf.get_hcore(mol_b), first.make_rdm1(), first)
    return first, second


def dipole(mf):
    vector = mf.dip_moment(mf.mol, mf.make_rdm1(), unit="AU", verbose=0)
    return np.linalg.norm(vector) * ANGSTROM


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


# Two potentials, two geometries, one common basis.
a_bent, b_bent = solve_both(molecule(BENT_ANGLE, "def2-svp"),
                            molecule(BENT_ANGLE, "lanl2dz"))
D_a, D_b = a_bent.make_rdm1(), b_bent.make_rdm1()
a_open, b_open = solve_both(molecule(OPEN_ANGLE, "def2-svp"),
                            molecule(OPEN_ANGLE, "lanl2dz"), D_a)

# Each converged state is a trial state for the other Hamiltonian.
offset = b_bent.e_tot - a_bent.e_tot
change = b_bent.get_hcore() - a_bent.get_hcore()
lower_bound = np.einsum("ij,ji", D_b, change)
upper_bound = np.einsum("ij,ji", D_a, change)
assert lower_bound - 1e-6 <= offset <= upper_bound + 1e-6
a_with_b_state = a_bent.energy_tot(dm=D_b)
b_with_a_state = b_bent.energy_tot(dm=D_a)
penalty_a = a_with_b_state - a_bent.e_tot
penalty_b = b_with_a_state - b_bent.e_tot
assert penalty_a > 1e-6 and penalty_b > 1e-6

# Structure ranking within each potential.
bend_a = a_open.e_tot - a_bent.e_tot
bend_b = b_open.e_tot - b_bent.e_tot
assert bend_a > 0 and bend_b > 0
assert abs(offset) > 3 * abs(bend_b - bend_a)

# Lower the occupied Hf 5s level; start from the other potential's density.
S = a_open.get_ovlp()
c = a_open.mo_coeff[:, 2]
hf_s = [i for i, label in enumerate(a_open.mol.ao_labels(fmt=None))
        if label[0] == 0 and "s" in label[2]]
s_population = np.sum((c * (S @ c))[hf_s])
assert s_population > 0.9
projector = np.outer(S @ c, S @ c)
h_shifted = a_open.get_hcore() - DELTA_EV / EV * projector
shifted = solve(a_open.mol, h_shifted, b_open.make_rdm1(), a_open)
D_old, D_new = a_open.make_rdm1(), shifted.make_rdm1()
displaced = a_open.mol.nelectron - np.trace(D_old @ S @ D_new @ S) / 2
lowering = (a_open.e_tot - shifted.e_tot) * EV
false_ranking = (shifted.e_tot - a_bent.e_tot) * EV
assert abs(lowering - 2 * DELTA_EV) < 1e-4
assert abs(displaced) < 1e-5
assert false_ranking < 0 < bend_a

# The closed-shell ion locates the zero of a four-electron description.
ion_states = solve_both(hafnium_ion("def2-svp"), hafnium_ion("lanl2dz"))
assert ion_states[0].mol.nelectron == 8
ion_a, ion_b = (state.e_tot for state in ion_states)

# Size grid and functional effects on the bending energy.
fine_energies, pbe_energies = [], []
for mf in (a_bent, a_open):
    density = mf.make_rdm1()
    fine_grid = dft.gen_grid.Grids(mf.mol)
    fine_grid.atom_grid = {"Hf": (60, 302), "O": (50, 302)}
    fine_grid.build()
    coarse_grid = mf.grids
    mf.grids = fine_grid
    fine_energies.append(mf.energy_tot(dm=density))
    mf.xc = "pbe,pbe"
    pbe_energies.append(mf.energy_tot(dm=density))
    mf.xc = "lda,vwn"
    mf.grids = coarse_grid
bend_fine = fine_energies[1] - fine_energies[0]
bend_pbe = pbe_energies[1] - pbe_energies[0]
assert abs(bend_fine - bend_a) * EV < 0.02

print("HfO2 molecule, LDA; A = def2 potential, B = LANL2DZ potential")
show("Chosen Hf-O bond length", BOND, "angstrom", 2)
show("Chosen bent angle", BENT_ANGLE, "degrees", 1)
show("Chosen opened angle", OPEN_ANGLE, "degrees", 1)
print("Hf valence electrons in A and B:", a_bent.mol.atom_charge(0))
print("Electrons treated in HfO2:", a_bent.mol.nelectron)
print("Common basis functions:", a_bent.mol.nao_nr())
show("Hartree energy", EV, "eV", 6)
show("Orbital gap, A bent", gap(a_bent) * EV, "eV", 3)
show("Orbital gap, A opened", gap(a_open) * EV, "eV", 3)
show("Total energy, A bent", a_bent.e_tot * EV, "eV")
show("Total energy, B bent", b_bent.e_tot * EV, "eV")
show("Total energy, A opened", a_open.e_tot * EV, "eV")
show("Total energy, B opened", b_open.e_tot * EV, "eV")
show("Offset B minus A, bent", offset * EV, "eV")
show("Offset B minus A, opened", (b_open.e_tot-a_open.e_tot)*EV, "eV")
show("Lower bound on bent offset", lower_bound * EV, "eV")
show("Upper bound on bent offset", upper_bound * EV, "eV")
show("Energy of B state under A", a_with_b_state * EV, "eV")
show("Energy of A state under B", b_with_a_state * EV, "eV")
show("Penalty of B state under A", penalty_a * EV, "eV")
show("Penalty of A state under B", penalty_b * EV, "eV")
show("Dipole, A bent", dipole(a_bent), "e angstrom")
show("Dipole, B bent", dipole(b_bent), "e angstrom")
show("Opened minus bent, A", bend_a * EV, "eV")
show("Opened minus bent, B", bend_b * EV, "eV")
show("Bending-energy difference B minus A", (bend_b-bend_a)*EV, "eV")
show("Mixed: B opened minus A bent", (b_open.e_tot-a_bent.e_tot)*EV, "eV")
show("Mixed: A opened minus B bent", (a_open.e_tot-b_bent.e_tot)*EV, "eV")
show("Hf s population of shifted orbital", s_population, "(fraction)")
show("Chosen 5s level lowering", DELTA_EV, "eV", 2)
show("Total-energy lowering found", lowering, "eV", 6)
print(f"Electrons displaced by the shift: {abs(displaced):.1e}")
show("Shifted opened minus unshifted bent", false_ranking, "eV")
show("Hf4+ energy, A", ion_a * EV, "eV")
show("Hf4+ energy, B", ion_b * EV, "eV")
show("Hf4+ offset B minus A", (ion_b - ion_a) * EV, "eV")
show("Bent energy from Hf4+ zero, A", (a_bent.e_tot-ion_a)*EV, "eV")
show("Bent energy from Hf4+ zero, B", (b_bent.e_tot-ion_b)*EV, "eV")
show("Remaining offset from Hf4+ zero", (offset-ion_b+ion_a)*EV, "eV")
show("Finer-grid effect on bending", (bend_fine-bend_a)*EV, "eV", 5)
show("PBE bending energy, LDA density", bend_pbe * EV, "eV")
show("PBE effect on bending, LDA density", (bend_pbe-bend_fine)*EV, "eV")
show("Rough hafnia phase-energy scale", PHASE_SCALE, "eV/formula unit", 2)
show("Absolute offset / phase scale", abs(offset)*EV/PHASE_SCALE, "(ratio)", 1)
show("Bending disagreement / phase scale",
     abs(bend_b-bend_a)*EV/PHASE_SCALE, "(ratio)", 2)
print("finished without a failed check")
```

Printed output:

```
HfO2 molecule, LDA; A = def2 potential, B = LANL2DZ potential
Chosen Hf-O bond length: 1.78 angstrom
Chosen bent angle: 108.0 degrees
Chosen opened angle: 125.0 degrees
Hf valence electrons in A and B: 12
Electrons treated in HfO2: 28
Common basis functions: 85
Hartree energy: 27.211386 eV
Orbital gap, A bent: 1.099 eV
Orbital gap, A opened: 0.848 eV
Total energy, A bent: -5366.4466 eV
Total energy, B bent: -5388.5931 eV
Total energy, A opened: -5366.0477 eV
Total energy, B opened: -5388.2252 eV
Offset B minus A, bent: -22.1465 eV
Offset B minus A, opened: -22.1776 eV
Lower bound on bent offset: -146.9906 eV
Upper bound on bent offset: 0.9477 eV
Energy of B state under A: -5241.6024 eV
Energy of A state under B: -5365.4989 eV
Penalty of B state under A: 124.8442 eV
Penalty of A state under B: 23.0942 eV
Dipole, A bent: 1.4776 e angstrom
Dipole, B bent: 1.4857 e angstrom
Opened minus bent, A: 0.3989 eV
Opened minus bent, B: 0.3678 eV
Bending-energy difference B minus A: -0.0311 eV
Mixed: B opened minus A bent: -21.7786 eV
Mixed: A opened minus B bent: 22.5454 eV
Hf s population of shifted orbital: 0.9961 (fraction)
Chosen 5s level lowering: 5.00 eV
Total-energy lowering found: 10.000000 eV
Electrons displaced by the shift: 4.4e-10
Shifted opened minus unshifted bent: -9.6011 eV
Hf4+ energy, A: -1220.9908 eV
Hf4+ energy, B: -1242.1227 eV
Hf4+ offset B minus A: -21.1319 eV
Bent energy from Hf4+ zero, A: -4145.4558 eV
Bent energy from Hf4+ zero, B: -4146.4704 eV
Remaining offset from Hf4+ zero: -1.0146 eV
Finer-grid effect on bending: 0.00153 eV
PBE bending energy, LDA density: 0.3791 eV
PBE effect on bending, LDA density: -0.0214 eV
Rough hafnia phase-energy scale: 0.05 eV/formula unit
Absolute offset / phase scale: 442.9 (ratio)
Bending disagreement / phase scale: 0.62 (ratio)
finished without a failed check
```
